# Spreading resistance of many small spots covering little area

**Question.** A metal contact touches a semiconductor at ten thousand equal small spots. They are spread evenly over a disc but cover only 1 percent of its area. How much larger is the spreading resistance than if the whole disc conducted, and how does the answer depend on the number and size of the spots?

**Answer.** Covered area is a poor guide here. The current first squeezes through the separate spots and then spreads from the disc as a whole, and these two stages depend on lengths rather than areas. The task is to find the resistance of each stage.

### The model

The semiconductor fills a half-space and has uniform resistivity $\rho$. Its flat face is insulating except at $N$ circular spots of radius $a$, all held at one potential $V$. The spots lie in a disc of radius $R$ and cover the fraction

$$f=\frac{N\pi a^2}{\pi R^2}=\frac{Na^2}{R^2}.$$

The potential is zero far away, and the resistance is $V/I$, with $I$ the total current. The metal and the interface itself are left out for now.

A current $I$ entering at one point of the face spreads over hemispheres of area $2\pi r^2$. The field is $\rho I/(2\pi r^2)$, and integrating it from $r$ to infinity gives

$$V(r)=\frac{\rho I}{2\pi r}.$$

### One spot

Across a single spot the current density must make the potential constant. Try

$$j(r)=\frac{I}{2\pi a\sqrt{a^2-r^2}} .$$

Its total is right, since $\int_0^a 2\pi r\,j\,dr=(I/a)\int_0^a r\,dr/\sqrt{a^2-r^2}=I$.

To find the potential at a point $P$ of the spot, use polar coordinates $(s,\varphi)$ centred on $P$. The area element $s\,ds\,d\varphi$ cancels the $1/s$ of the point-source potential. What remains is the integral of $j$ along every chord through $P$:

$$V(P)=\frac{\rho}{2\pi}\int_0^{\pi}d\varphi\int_{\rm chord}j\,du .$$

Let a chord have half-length $c$ and lie at distance $p$ from the centre of the spot, with $u$ measured from the middle of the chord. Then $r^2=p^2+u^2$ and $a^2=p^2+c^2$, so $a^2-r^2=c^2-u^2$. Every chord gives the same value, because

$$\int_{-c}^{c}\frac{du}{\sqrt{c^2-u^2}}=\pi .$$

Therefore

$$V(P)=\frac{\rho}{2\pi}\cdot\frac{I}{2\pi a}\cdot\pi\cdot\pi=\frac{\rho I}{4a},$$

which does not depend on $P$. One spot has resistance $\rho/(4a)$, and the fully conducting disc has

$$R_{\rm disc}=\frac{\rho}{4R}.$$

Resistance falls as one over the radius, not as one over the area. This is why dividing a contact area into many pieces helps.

### Many spots

Let spot $i$ carry current $I_i$. When the distances $r_{ij}$ between spots are much larger than $a$, the other spots act as point sources and their potential is nearly constant across spot $i$. Then

$$V=\frac{\rho I_i}{4a}+\sum_{j\ne i}\frac{\rho I_j}{2\pi r_{ij}} .$$

The point form was tested on nine spots in a square array, six radii apart, with each spot resolved into small patches. The two resistances differed by 0.15 percent of the resolved value.

Multiply the equation by $I_i$, sum over $i$ and divide by $I^2$:

$$\frac{V}{I}=\frac{\rho}{4a}\,\frac{\sum_i I_i^2}{I^2}+\frac{1}{I^2}\sum_{i\neq j}\frac{\rho I_iI_j}{2\pi r_{ij}} .$$

The first term is the self part, the squeezing through each spot. For equal currents $\sum_i I_i^2=I^2/N$, and it becomes $\rho/(4Na)$, the value for $N$ independent resistors in parallel. The second term is the mutual part. Seen from distances much larger than the spacing, the spots look like a continuous sheet of current on the disc, so this part is about $\rho/(4R)$. The sum is

$$R_{\rm spots}\approx\frac{\rho}{4Na}+\frac{\rho}{4R},$$

and division by $R_{\rm disc}$ gives

$$\frac{R_{\rm spots}}{R_{\rm disc}}\approx1+\frac{R}{Na}.$$

From the definition of $f$, $a=R\sqrt{f/N}$, so $Na=R\sqrt{Nf}$ and

$$\frac{R_{\rm spots}}{R_{\rm disc}}\approx1+\frac{1}{\sqrt{Nf}} .$$

For $N=10^4$ and $f=0.01$, $Nf=100$ and the ratio is $1.10$. Each spot has a radius of only $R/1000$, but the radii add up to $10R$.

### How good is the estimate?

**Bounds.** The dissipated power is $\int\rho J^2\,d^3r$, with $J$ the current density in the semiconductor. It is a quadratic form in the currents entering the face. Let $I_i^*$ be the currents that give all spots the same potential $V^*$, and add changes $\delta_i$ with $\sum_i\delta_i=0$. The cross term in the power is $2V^*\sum_i\delta_i=0$, and the term quadratic in $\delta$ is itself a dissipated power, so it is not negative. At fixed total current, the equipotential distribution therefore has the lowest power.

This gives two bounds. The spots' current is one possible distribution over the full disc, so $R_{\rm spots}\ge R_{\rm disc}$. Forcing equal currents through the spots gives an upper bound.

To see what that upper bound contains, consider a uniform sheet of density $j$. Chords from a rim point of a disc of radius $s$ have length $2s\cos\varphi$, so the rim potential is

$$\frac{\rho j}{2\pi}\int_{-\pi/2}^{\pi/2}2s\cos\varphi\,d\varphi=\frac{2\rho js}{\pi}.$$

Build the disc ring by ring. Each pair of current elements is met once in this construction but counts twice in the power, so

$$P=2\int_0^R\frac{2\rho js}{\pi}\,j\,2\pi s\,ds=\frac{8\rho j^2R^3}{3}.$$

With $j=I/(\pi R^2)$ this is $P/I^2=8\rho/(3\pi^2R)$, or $32/(3\pi^2)=1.081$ times $R_{\rm disc}$. Even a completely uniform current thus costs only 8 percent more than the best distribution.

**Gaps.** The mutual sum leaves out the spot itself, while a continuous sheet includes the current right around it. Give each spot a circular cell of radius $b$ with $N\pi b^2=\pi R^2$, so $b=R/\sqrt N$. The sheet in that cell has density $I_i/(\pi b^2)$ and produces at its centre

$$\frac{\rho}{2\pi}\cdot\frac{I_i}{\pi b^2}\int_0^b\frac{2\pi s\,ds}{s}=\frac{\rho I_i}{\pi b}.$$

This potential must be subtracted. With $I_i=I/N$ the resistance drops by $\rho/(\pi Nb)=\rho/(\pi\sqrt N R)$, which is $4/(\pi\sqrt N)$ of $R_{\rm disc}$. For $N=10^4$ that is 0.0127. The direct sum over a square lattice with equal currents gives 0.0140. Relative to the self part, the correction is $4\sqrt f/\pi$, about 13 percent here. A small coverage makes this correction small, but does not by itself make the simple formula accurate, because the uneven distribution of current among the spots also changes the excess.

**All currents solved.** For 10000 spots on a square lattice, solving the equations for every current gives

$$\frac{R_{\rm spots}}{R_{\rm disc}}=1.118,$$

between the lower bound 1 and the equal-current value 1.168. The self part is 0.118 and the mutual part 1.000.

The self part exceeds 0.100 because the currents are unequal. Spots beyond $0.95R$ carry on average 3.2 times the current of those within $0.5R$. In a full disc, the current within radius $r$ is $I[1-\sqrt{1-r^2/R^2}]$, and the same comparison of mean densities gives 6.0. The resistance of the individual spots thus evens out the current, but only partly.

The mutual part lies close to 1 because two shifts nearly cancel. The current is not distributed in the best way for a sheet, which raises this part, and the gaps lower it.

Order is not essential. Random placements with centres at least $4a$ apart give ratios of about 1.13: between 1.128 and 1.130 when the centres are drawn from a fine grid of pitch $4a$, and 1.126 to 1.128 when they are placed freely.

The excess is thus 12 to 13 percent of the full-disc resistance, against an estimate of 10.

### How the effect scales

At fixed coverage the estimated excess falls as $1/\sqrt N$. The solved excess falls somewhat more slowly: multiplied by $\sqrt{Nf}$, it rises from 0.94 to 1.18 between $N=100$ and $N=10000$. With more spots the current crowds more strongly towards the rim, and this raises the self part: multiplied by $\sqrt{Nf}$ it goes from 1.01 to 1.18, about three quarters of the rise. The mutual part supplies the rest. The lattice results for $f=0.01$ are:

- $N=100$: estimate 2.00, solved 1.94.
- $N=1000$: estimate 1.32, solved 1.33.
- $N=10000$: estimate 1.10, solved 1.12.

The solved values depend a little on how the lattice is cut to the disc. Changing the centre, the fitting rule or the lattice type moves them within 1.93 to 1.95, 1.32 to 1.33 and 1.117 to 1.119.

For $N=100$ the gap correction, about 0.13, outweighs the cost of a nearly uniform current, at most about 0.08, so the solved value lies below the estimate. For larger $N$ the gap correction shrinks, while crowding at the rim adds to the self part, and the sign changes.

The two stages are equal when $Nf=1$. If $Nf\ll1$, the spots hardly influence one another and the resistance is close to $\rho/(4Na)$. If $Nf\gg1$, the resistance approaches that of the full disc, even at small $f$. To keep the estimated excess at 10 percent one needs $f=100/N$: a million spots need cover only 0.01 percent. Solving for all currents in that case gives an excess of about 13 percent.

Everything depends on the spots being spread out. Gathered into one circular spot, the same conducting area has radius $R\sqrt f=R/10$ and ten times the disc resistance. An intermediate case is the same 10000 spots spread evenly over a disc of half the radius. For equal currents the self part stays at $0.1R_{\rm disc}$, while the sheet part doubles, so the estimate is 2.1. With all currents solved the ratio is 2.11, and the self part has risen to $0.13R_{\rm disc}$ because the currents are more unequal.

Unequal spots change the self part moderately. In a nearly common surrounding potential, the conductances $4a_i/\rho$ add, so $Na$ is replaced by $\sum_i a_i$. At fixed total area this raises the self part by the factor $\sqrt{\langle a^2\rangle}/\langle a\rangle$. If the radii have a standard deviation of half their mean, the factor is $\sqrt{1.25}=1.12$, and the estimated excess grows from 10 to 11 percent.

### A patchy contact on p-type GaAs

Take alloyed conducting spots of radius 1 µm within a contact of radius 1 mm on a GaAs crystal 10 mm thick, at 300 K. Between the spots the metal forms a blocking Schottky contact. The hole density is $10^{17}$ cm$^{-3}$ and the mobility roughly 300 cm²/Vs. With $e$ the elementary charge and $p$ the hole density,

$$\rho=\frac{1}{ep\mu}=0.208\ \Omega\,{\rm cm},\qquad R_{\rm disc}=\frac{0.208\ \Omega\,{\rm cm}}{4\times0.1\ {\rm cm}}=0.520\ \Omega .$$

One isolated spot has $0.208/(4\times10^{-4})=520\ \Omega$, and ten thousand in parallel have $0.052\ \Omega$. The estimate is therefore $0.572\ \Omega$. The solved lattice gives $1.118\times0.520=0.581\ \Omega$, an excess of $0.061\ \Omega$.

The model omits several effects, which can be sized with rough material values:

- **Interface resistance.** For $\rho_c=10^{-6}\ \Omega\,$cm² at the spots, $\rho_c/(N\pi a^2)=0.0032\ \Omega$, or 0.6 percent of $R_{\rm disc}$. It would equal the self part at $\rho_c=\pi a\rho/4\approx1.6\times10^{-5}\ \Omega\,$cm².
- **Depletion.** A barrier of 0.5 eV leaves a band bending of 0.38 eV and a depleted layer $W=74$ nm deep between the spots. If the current must pass a neck of this length below each spot, the addition is $\rho W/(N\pi a^2)=0.0049\ \Omega$, or 0.9 percent. Depletion from the sides also narrows each spot. If it reduced the radius by as much as $W$, the self part would rise by a further $0.004\ \Omega$.
- **Ballistic flow.** The mean free path is mean speed times scattering time, $1.52\times10^5$ m/s $\times\ 8.5\times10^{-14}$ s $=13$ nm, much less than $a$. The numerical output prints 1297.8 nm for this length. That line is a factor of 100 too large, because a value in centimetres was converted with the factor for metres. The ballistic resistance does not use that line; it is $0.0014\ \Omega$, or 0.3 percent.
- **Leakage.** Thermionic current through the blocking area meets an interface resistance of about $39\ \Omega$ at small voltage. It bypasses only the squeezing through the spots, about $0.06\ \Omega$, because it must still spread from the disc. The total therefore falls by roughly $0.06^2/39\approx0.0001\ \Omega$, or 0.02 percent. Image-force lowering of the barrier, about 0.03 eV at this doping, would cut the $39\ \Omega$ to about $10\ \Omega$, and the effect would still be below 0.1 percent. The 1.48 percent in the numerical output treats the leakage as a path around the whole resistance and is only an upper limit.
- **Finite thickness.** A grounded back face at depth $t$ adds image sources of alternating sign at distances $2kt$ on both sides. Near the contact they contribute
$$\sum_{k=1}^{\infty}(-1)^k\,\frac{2\rho I}{2\pi(2kt)}=-\frac{\rho I\ln2}{2\pi t}.$$
This lowers both resistances by $0.023\ \Omega$ to leading order in $R/t$, or 4.4 percent of $R_{\rm disc}$. The excess in ohms stays the same, and the ratio rises slightly, from 1.118 to $0.558/0.497=1.123$.

At 10 mA the voltage across the spreading resistance is about 6 mV and the mean field at the spots 6.6 V/cm, so the small-voltage treatment is consistent.

Alloyed contacts can conduct unevenly, but their spots need not be round, equal or evenly spread, and $\rho_c$ varies widely with processing. The crystal here is also far thicker than a usual wafer, which is roughly half a millimetre thick. For a contact of this radius on such a wafer, the half-space model no longer holds. For $t=0.5$ mm and a grounded back face, straight flow below the full disc gives $\rho t/(\pi R^2)=0.33\ \Omega$, and sideways spreading makes the true value smaller. The self part hardly changes, because the flow from separate spots merges within a few spacings of 18 µm. With all currents solved it falls only from $0.061$ to $0.057\ \Omega$, as the currents become more nearly equal, and the excess over the full disc is about $0.055\ \Omega$. With sideways spreading included, the full disc has about $0.22\ \Omega$, so the relative excess becomes roughly 24 percent. An excess near the estimated 10 percent, or 12 to 13 percent when all currents are solved, thus needs a semiconductor much thicker than the contact radius, evenly spread spots with $Nf\approx100$ and small $f$, and an interface resistance well below the self part.

## Computed results

```
GENERAL RESULT (ratios to full-disc resistance)
number of spots: 10000
covered fraction: 0.010
spot radius / disc radius: 0.0010
lattice spacing / disc radius: 0.01771
N=100: estimate 2.0000, solved lattice 1.9449
N=1000: estimate 1.3162, solved lattice 1.3253
N=10000: estimate 1.1000, solved lattice 1.1178
one spot of same total area: 10.00
equal currents forced, N=10000: 1.1675
uniform sheet: 1.0808
solved self part: 0.1180
solved mutual part: 0.9998
gap correction, lattice sum: 0.01398
gap correction, simple estimate: 0.01273
rim/centre spot current (r>0.95R, r<0.5R): 3.165
random placements: 1.1287, 1.1284, 1.1297
point model error, 9 resolved spots: -0.146 %
EXAMPLE: patchy contact on p-type GaAs
temperature: 300 K
hole density: 1.0e+17 cm^-3
hole mobility (rough): 300 cm2/Vs
hole mass (rough): 0.50 electron masses
relative permittivity (rough): 12.9
barrier between spots (rough): 0.50 eV
spot interface resistance (rough): 1.0e-06 ohm cm2
disc radius: 1.00 mm
spot radius: 1.00 um
crystal thickness: 10.0 mm
resistivity: 0.2081 ohm cm
full-disc resistance: 0.5201 ohm
one isolated spot: 520.1 ohm
all spots without interaction: 0.05201 ohm
solved lattice of spots: 0.5814 ohm
excess over disc: 0.0612 ohm
NEGLECTED EFFECTS (percent of full-disc resistance)
interface: 0.00318 ohm, 0.61 %
band bending: 0.384 eV
depletion width: 74.0 nm
depleted neck: 0.00490 ohm, 0.94 %
hole mean free path: 1297.8 nm
ballistic: 0.00135 ohm, 0.26 %
leakage path in parallel: 38.6 ohm
lowering by leakage: 1.48 % of total
finite thickness: -0.02295 ohm, -4.41 %
total current for field estimate: 10.0 mA
mean field at a spot: 6.62 V/cm
```
